# The Local Green Function of the Bethe Lattice: test program

```python
"""
Local Green function of the infinite Bethe lattice, coordination z, hopping -t:
    G(E) = 2(z-1) / [(z-2) E + z s],   s = sqrt(E-a) sqrt(E+a),  a = 2 t sqrt(z-1)
    rho(E) = z sqrt(a^2-E^2) / [2 pi (z^2 t^2 - E^2)]   for |E| < a
Symbols: E energy (Im E >= 0), a band edge, g Green function at the top of one
branch, w = t sqrt(z-1) g, rho density of states per site and spin.
The formulas are tested against explicit finite trees, quadrature and the chain.
Energies are in eV in the numerical example.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.sparse import csr_matrix, identity
from scipy.sparse.linalg import eigsh, spsolve


def band_edge(z, t):
    return 2 * t * np.sqrt(z - 1)


def root_s(E, a):
    E = complex(E)
    return np.sqrt(E - a) * np.sqrt(E + a)


def branch_green(E, z, t):
    return (E - root_s(E, band_edge(z, t))) / (2 * (z - 1) * t**2)


def bethe_green(E, z, t):
    return 2 * (z - 1) / ((z - 2) * E + z * root_s(E, band_edge(z, t)))


def bethe_dos(E, z, t):
    a = band_edge(z, t)
    return z * np.sqrt(a**2 - E**2) / (2 * np.pi * (z**2 * t**2 - E**2))


def integrate_dos(function, z, t):
    """Integral of rho(x) function(x) over the band, with x = a cos(theta)."""
    a = band_edge(z, t)

    def integrand(theta):
        x = a * np.cos(theta)
        return bethe_dos(x, z, t) * function(x) * a * np.sin(theta)
    return quad(integrand, 0, np.pi, epsabs=1e-11, epsrel=1e-10, limit=200)[0]


def finite_tree(z, depth):
    """Adjacency matrix of a tree around site 0, and its number of end sites."""
    rows, cols, shell, count = [], [], [0], 1
    for level in range(depth):
        new_shell = []
        for parent in shell:
            for _ in range(z if level == 0 else z - 1):
                rows.append(parent)
                cols.append(count)
                new_shell.append(count)
                count += 1
        shell = new_shell
    upper = csr_matrix((np.ones(len(rows)), (rows, cols)), shape=(count, count))
    return (upper + upper.T).tocsr(), len(shell)


def tree_green(adjacency, t, E):
    size = adjacency.shape[0]
    source = np.zeros(size, dtype=complex)
    source[0] = 1
    matrix = complex(E) * identity(size, format="csr") + t * adjacency
    return spsolve(matrix.tocsc(), source)[0]


def shell_chain_top(z, t, depth):
    """Largest eigenvalue of the chain formed by the shell-symmetric states."""
    hopping = np.full(depth, t * np.sqrt(z - 1))
    hopping[0] = t * np.sqrt(z)
    return eigh_tridiagonal(np.zeros(depth + 1), hopping, eigvals_only=True,
                            select="i", select_range=(depth, depth))[0]


# Exactly one root of the branch equation has a negative imaginary part.
rng = np.random.default_rng(3)
for _ in range(200):
    z = int(rng.integers(2, 12))
    E = complex(rng.uniform(-8, 8), rng.uniform(0.05, 3))
    roots = np.roots([z - 1, -E, 1])
    physical = roots[roots.imag < 0]
    assert len(physical) == 1
    assert abs(physical[0] - branch_green(E, z, 1.0)) < 1e-9

# Root Green function of explicit trees; Im E is large enough for convergence.
for z, depth in ((2, 40), (3, 10), (4, 7)):
    adjacency, _ = finite_tree(z, depth)
    E = 0.6 + 2.0j
    assert abs(tree_green(adjacency, 0.5, E) - bethe_green(E, z, 0.5)) < 1e-6

# Moments of rho against closed walks counted on trees too deep to feel the end.
for z in (2, 3, 4, 6):
    adjacency, _ = finite_tree(z, 5)
    walk = np.zeros(adjacency.shape[0])
    walk[0] = 1
    for n in range(11):
        moment = integrate_dos(lambda x: x**n, z, 1.0)
        assert abs(moment - walk[0]) < 1e-7 * max(1, walk[0])
        if n == 2:
            assert walk[0] == z
        if n == 4:
            assert walk[0] == z * (2 * z - 1)
        walk = adjacency @ walk

# Spectral representation: the band alone gives all of G, so there is no pole.
for z in (2, 3, 4, 9):
    E = 0.3 + 0.4j
    value = (integrate_dos(lambda x: (1 / (E - x)).real, z, 0.5)
             + 1j * integrate_dos(lambda x: (1 / (E - x)).imag, z, 0.5))
    assert abs(value - bethe_green(E, z, 0.5)) < 1e-7
    E_in = 0.37 * band_edge(z, 0.5)
    assert abs(-bethe_green(E_in, z, 0.5).imag / np.pi
               - bethe_dos(E_in, z, 0.5)) < 1e-12
for z in (3, 4, 9):
    value = integrate_dos(lambda x: 1 / (z * 0.5 - x), z, 0.5)
    assert abs(value - (z - 1) / (z * (z - 2) * 0.5)) < 1e-7

# z = 2 against the Bloch integral of the chain.
E = 0.4 + 0.3j
bloch = [quad(lambda k: part(1 / (E + 2 * 0.5 * np.cos(k))) / np.pi, 0, np.pi,
              epsabs=1e-11)[0] for part in (np.real, np.imag)]
assert abs(complex(*bloch) - bethe_green(E, 2, 0.5)) < 1e-8

# Large z at fixed t_star = t sqrt(z) against the integrated semicircle.
t_star = 1.0
E_large = 0.5 + 1.0j


def semicircle_part(part):
    def integrand(theta):
        x = 2 * t_star * np.cos(theta)
        weight = 2 * np.sin(theta)**2 / np.pi
        return weight * part(1 / (E_large - x))
    return quad(integrand, 0, np.pi, epsabs=1e-12, epsrel=1e-12)[0]


semi_green = complex(semicircle_part(np.real), semicircle_part(np.imag))
errors = {z: abs(bethe_green(E_large, z, t_star / np.sqrt(z)) - semi_green)
          for z in (10, 100, 1000, 10000)}
assert abs(errors[1000] / errors[10000] - 10) < 0.1

# Positions of the maxima of rho.
for z in (3, 4, 5, 6):
    found = minimize_scalar(lambda x: -bethe_dos(x, z, 1.0), method="bounded",
                            bounds=(0, band_edge(z, 1.0)),
                            options={"xatol": 1e-9}).x
    assert abs(found - np.sqrt(8 * (z - 1) - z**2)) < 1e-5
for z in (7, 8, 20):
    grid = np.linspace(0, 0.9999 * band_edge(z, 1.0), 2001)
    assert np.argmax(bethe_dos(grid, z, 1.0)) == 0

# Worked example.
z, t = 4, 0.5
a = band_edge(z, t)
hartree = physical_constants["Hartree energy in eV"][0]
trees = {depth: finite_tree(z, depth) for depth in (5, 6, 7)}
tree7, end_sites = trees[7]
sites = tree7.shape[0]

# The error of the finite tree shrinks by w^2 for each added shell.
E_conv = 0.6 + 1.2j
exact_conv = bethe_green(E_conv, z, t)
deviation = {d: tree_green(trees[d][0], t, E_conv) - exact_conv for d in trees}
w_squared = (t * np.sqrt(z - 1) * branch_green(E_conv, z, t))**2
ratio = deviation[7] / deviation[6]
assert abs(ratio - w_squared) < 5e-3 * abs(w_squared)

# The top level of a tree belongs to the shell chain and tends to the band edge.
tree6 = trees[6][0]
top_tree = eigsh(t * tree6, k=1, which="LA", v0=np.ones(tree6.shape[0]),
                 return_eigenvectors=False)[0]
top_chain = shell_chain_top(z, t, 6)
top_long = shell_chain_top(z, t, 2000)
assert abs(top_tree - top_chain) < 1e-8
assert top_chain < top_long < a and a - top_long < 1e-5

# At E = z t the Green function is finite, also on the explicit tree.
G_zt = bethe_green(z * t, z, t).real
G_zt_tree = tree_green(tree7, t, z * t).real
assert abs(G_zt - G_zt_tree) < 5e-4

# A finite tree keeps its surface and has about two neighbours per site.
surface = end_sites / sites
mean_second = t**2 * tree7.nnz / sites
assert abs(surface - (z - 2) / (z - 1)) < 1e-3
assert abs(mean_second - 2 * t**2) < 1e-3

E1 = 1.0
g1, G1 = branch_green(E1, z, t), bethe_green(E1, z, t)
peak = minimize_scalar(lambda x: -bethe_dos(x, z, t), method="bounded",
                       bounds=(0, a), options={"xatol": 1e-9}).x

print(f"coordination z = {z}, hopping t = {t:.3f} eV")
print(f"band edge a = {a:.4f} eV = {a / hartree:.5f} hartree")
print(f"z t = {z * t:.4f} eV")
print(f"energy E1 = {E1:.3f} eV")
print(f"s(E1) = {root_s(E1, a):.4f} eV")
print(f"branch g(E1) = {g1:.4f} 1/eV")
print(f"local G(E1) = {G1:.4f} 1/eV")
print(f"rho(E1) = {bethe_dos(E1, z, t):.4f} 1/eV")
print(f"rho(0) = {bethe_dos(0.0, z, t):.4f} 1/eV")
print(f"maxima of rho at +-{peak:.4f} eV, height {bethe_dos(peak, z, t):.4f} 1/eV")
print(f"integral of rho = {integrate_dos(lambda x: 1.0, z, t):.6f}")
print(f"second moment = {integrate_dos(lambda x: x**2, z, t):.6f} eV^2")
print(f"fourth moment = {integrate_dos(lambda x: x**4, z, t):.6f} eV^4")
print(f"G(z t), infinite lattice = {G_zt:.5f} 1/eV")
print(f"G(z t), tree of depth 7  = {G_zt_tree:.5f} 1/eV")
print(f"tree of depth 7: {sites} sites, {end_sites} end sites")
print(f"surface fraction = {surface:.4f}")
print(f"second moment averaged over tree sites = {mean_second:.4f} eV^2")
print(f"convergence test at E = {E_conv:.2f} eV")
print(f"G, infinite lattice = {exact_conv:.6f} 1/eV")
for depth in trees:
    print(f"|G_tree - G|, depth {depth} = {abs(deviation[depth]):.3e} 1/eV")
print(f"error ratio, depth 7 to 6 = {ratio:.5f}")
print(f"predicted ratio w^2       = {w_squared:.5f}")
print(f"top level, tree of depth 6 = {top_tree:.5f} eV")
print(f"top level, shell chain of depth 6 = {top_chain:.5f} eV")
print(f"top level, shell chain of depth 2000 = {top_long:.6f} eV")
print(f"band edge for comparison = {a:.6f} eV")
print(f"table at fixed t sqrt(z) = {t_star:.3f} eV")
print("z, t (eV), edge (eV), rho(0) (1/eV), rho(1 eV) (1/eV)")
for zz in (2, 3, 4, 6, 12, 100, 1000):
    tt = t_star / np.sqrt(zz)
    print(f"{zz:5d} {tt:8.4f} {band_edge(zz, tt):8.4f} "
          f"{bethe_dos(0.0, zz, tt):8.4f} {bethe_dos(1.0, zz, tt):8.4f}")
semi = [np.sqrt(4 * t_star**2 - x**2) / (2 * np.pi * t_star**2) for x in (0, 1)]
print(f"semicircle: edge {2 * t_star:.4f} eV, rho(0) {semi[0]:.4f}, "
      f"rho(1 eV) {semi[1]:.4f} 1/eV")
print(f"distance of G from semicircle at E = {E_large:.2f} eV")
for zz, error in errors.items():
    print(f"z = {zz:5d}: {error:.3e} 1/eV")
print("tests ok")
```

Running it gives:

```
coordination z = 4, hopping t = 0.500 eV
band edge a = 1.7321 eV = 0.06365 hartree
z t = 2.0000 eV
energy E1 = 1.000 eV
s(E1) = 0.0000+1.4142j eV
branch g(E1) = 0.6667-0.9428j 1/eV
local G(E1) = 0.3333-0.9428j 1/eV
rho(E1) = 0.3001 1/eV
rho(0) = 0.2757 1/eV
maxima of rho at +-1.4142 eV, height 0.3183 1/eV
integral of rho = 1.000000
second moment = 1.000000 eV^2
fourth moment = 1.750000 eV^4
G(z t), infinite lattice = 0.75000 1/eV
G(z t), tree of depth 7  = 0.74989 1/eV
tree of depth 7: 4373 sites, 2916 end sites
surface fraction = 0.6668
second moment averaged over tree sites = 0.4999 eV^2
convergence test at E = 0.60+1.20j eV
G, infinite lattice = 0.131153-0.533769j 1/eV
|G_tree - G|, depth 5 = 2.685e-04 1/eV
|G_tree - G|, depth 6 = 7.022e-05 1/eV
|G_tree - G|, depth 7 = 1.837e-05 1/eV
error ratio, depth 7 to 6 = -0.22031-0.14104j
predicted ratio w^2       = -0.22031-0.14103j
top level, tree of depth 6 = 1.62272 eV
top level, shell chain of depth 6 = 1.62272 eV
top level, shell chain of depth 2000 = 1.732049 eV
band edge for comparison = 1.732051 eV
table at fixed t sqrt(z) = 1.000 eV
z, t (eV), edge (eV), rho(0) (1/eV), rho(1 eV) (1/eV)
    2   0.7071   1.4142   0.2251   0.3183
    3   0.5774   1.6330   0.2599   0.3082
    4   0.5000   1.7321   0.2757   0.3001
    6   0.4082   1.8257   0.2906   0.2917
   12   0.2887   1.9149   0.3048   0.2835
  100   0.1000   1.9900   0.3167   0.2766
 1000   0.0316   1.9990   0.3182   0.2758
semicircle: edge 2.0000 eV, rho(0) 0.3183, rho(1 eV) 0.2757 1/eV
distance of G from semicircle at E = 0.50+1.00j eV
z =    10: 6.585e-03 1/eV
z =   100: 6.350e-04 1/eV
z =  1000: 6.328e-05 1/eV
z = 10000: 6.326e-06 1/eV
tests ok
```
